# Force-constant sum rules and the quadratic flexural branch of a monolayer: test program

```python
"""Sum rules on harmonic force constants and the flexural branch of a monolayer.
Result under test: for Phi(i a, j b), with d = r_j - r_i,
  translation : sum_j Phi(ia,jb) = 0
  rotation    : sum_j Phi(ia,jb) d_c symmetric in b,c        (zero forces)
  Huang       : sum_ij Phi(ia,jb) d_c d_e symmetric under (ab)<->(ce)  (zero stress)
together give rho*omega^2 = D q^4 for a sheet; without the Huang rule a term
tau*q^2 survives, and in a truly stretched sheet tau is the tension.
Model: buckled honeycomb sheet, polynomial two- and three-body site energies.
Units: Angstrom, eV, atomic mass unit; frequencies in THz."""
import numpy as np
from scipy import constants as sc
from scipy.linalg import null_space, orth
from scipy.optimize import brentq

A0, H0, MASS = 4.0, 0.8, 100.0      # lattice constant, buckling height, mass
K_BOND, K_ANGLE = 8.0, 1.0          # eV/Angstrom^2
N = 4                               # supercell is N x N cells
AMPLITUDE, NOISE, SNAPSHOTS, TRIALS = 0.02, 0.002, 6, 200
rng = np.random.default_rng(7)
cells = np.array([(i, j) for i in range(N) for j in range(N)])


def atom(sub, c1, c2):
    return sub * N * N + (c1 % N) * N + (c2 % N)


def cell_area(a):
    return np.sqrt(3) / 2 * a * a


# ---- pairs (sublattice, sublattice, cell offset) up to second neighbours
def separation(s, t, offset, a, h):
    lattice = a * np.array([[1, 0, 0], [0.5, np.sqrt(3) / 2, 0]])
    basis = np.array([[0, 0, 0], [0, a / np.sqrt(3), h]])
    return np.array(offset) @ lattice + basis[t] - basis[s]


pairs = [(s, t, (m, n)) for s in (0, 1) for t in (0, 1)
         for m in (-1, 0, 1) for n in (-1, 0, 1)
         if np.hypot(*separation(s, t, (m, n), A0, H0)[:2]) < 1.01 * A0]
P = len(pairs)
first = np.array([p[0] for p in pairs])
second = np.array([p[1] for p in pairs])
reverse = [pairs.index((t, s, (-o[0], -o[1]))) for s, t, o in pairs]
partner = np.array([[atom(t, c[0] + o[0], c[1] + o[1]) for c in cells]
                    for s, t, o in pairs])


def separations(a, h):
    return np.array([separation(s, t, o, a, h) for s, t, o in pairs])


# ---- nonlinear potential: each site energy is a polynomial in b_s . b_t
bond_offsets = [(0, 0), (0, -1), (1, -1)]
neighbours = np.array([[atom(1 - s, c[0] + (1 - 2 * s) * o[0],
                             c[1] + (1 - 2 * s) * o[1]) for o in bond_offsets]
                       for s in (0, 1) for c in cells])
D2 = A0**2 / 3 + H0**2
DOT = H0**2 - A0**2 / 6
EYE3 = np.eye(3)
gram_rest = D2 * EYE3 + DOT * (1 - EYE3)
weight = K_BOND / (16 * D2) * EYE3 + K_ANGLE / (4 * D2) * (1 - EYE3)


def energy_forces(u, a, h):
    b = np.array([separation(0, 1, o, a, h) for o in bond_offsets])
    b = np.concatenate([np.tile(b, (N * N, 1, 1)), np.tile(-b, (N * N, 1, 1))])
    b = b + u[neighbours] - u[:, None, :]
    x = np.einsum('isx,itx->ist', b, b) - gram_rest
    slope = 4 * np.einsum('ist,itx->isx', weight * x, b)
    force = slope.sum(axis=1)
    np.add.at(force, neighbours, -slope)
    return (weight * x * x).sum(), force


def hessian(a, h):
    """Force constants by complex-step differentiation of the forces."""
    phi, total = np.zeros((P, 3, 3)), 0.0
    for s in (0, 1):
        for alpha in range(3):
            u = np.zeros((2 * N * N, 3), complex)
            u[atom(s, 0, 0), alpha] = 1e-20j
            row = -energy_forces(u, a, h)[1].imag / 1e-20
            total += (row**2).sum()
            for p in np.where(first == s)[0]:
                phi[p, alpha] = row[partner[p, 0]]
    assert abs(total - (phi**2).sum()) < 1e-9 * total   # nothing beyond the list
    return phi


# ---- linear rules, each returning quantities that must vanish
def exchange(phi, sep):
    return phi - phi[..., reverse, :, :].swapaxes(-1, -2)


def point_group(phi, sep):
    c, s = -0.5, np.sqrt(3) / 2
    operations = [(np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]]), 0),
                  (np.diag([-1.0, 1, 1]), 0), (-np.eye(3), 1)]
    out = []
    for S, swap in operations:
        image = []
        for p in range(P):
            dist = np.linalg.norm(sep - S @ sep[p], axis=1)
            dist = dist + 99 * ((first != (first[p] ^ swap))
                                | (second != (second[p] ^ swap)))
            assert dist.min() < 1e-9
            image.append(int(np.argmin(dist)))
        out.append(phi[..., image, :, :] - S @ phi @ S.T)
    return np.stack(out, axis=-1)


def translation(phi, sep):
    return np.stack([phi[..., first == s, :, :].sum(axis=-3) for s in (0, 1)], -1)


def rotation(phi, sep):
    out = []
    for s in (0, 1):
        m = np.einsum('...pab,pc->...abc', phi[..., first == s, :, :],
                      sep[first == s])
        out.append(m - m.swapaxes(-1, -2))
    return np.stack(out, axis=-1)


def huang(phi, sep):
    m = np.einsum('...pab,pc,pe->...abce', phi, sep, sep)
    return m - np.einsum('...abce->...ceab', m)


def constraint_matrix(rules, sep):
    unit = np.eye(9 * P).reshape(9 * P, P, 3, 3)
    return np.concatenate([r(unit, sep).reshape(9 * P, -1) for r in rules], 1).T


# ---- lattice dynamics
def bloch_matrix(phi, sep, q):
    phase = np.exp(1j * sep[:, :2] @ q)
    m = np.zeros((2, 2, 3, 3), complex)
    np.add.at(m, (first, second), phase[:, None, None] * phi)
    return m.transpose(0, 2, 1, 3).reshape(6, 6)


def flexural(phi, sep, q):
    """Eigenvalue mass*omega^2 and vector of the mode nearest a uniform z shift."""
    w, v = np.linalg.eigh(bloch_matrix(phi, sep, np.asarray(q, float)))
    k = int(np.argmax(abs(v[2] + v[5])))
    return w[k], v[:, k]


def tension_rigidity(phi, sep, a, angle=0.0, q=0.01):
    """tau and D in rho*omega^2 = tau q^2 + D q^4, from two small wavenumbers."""
    n = np.array([np.cos(angle), np.sin(angle)])
    y1, y2 = [2 * flexural(phi, sep, k * n)[0] / (cell_area(a) * k * k)
              for k in (q, 2 * q)]
    rigidity = (y2 - y1) / (3 * q * q)
    return y1 - rigidity * q * q, rigidity


def terahertz(eigenvalue):
    si = abs(eigenvalue) * sc.e / 1e-20 / (MASS * sc.atomic_mass)
    return np.sign(eigenvalue) * np.sqrt(si) / (2 * np.pi) / 1e12


# ---- forces are minus the gradient of the energy
u_test = 0.05 * rng.standard_normal((2 * N * N, 3))
direction = rng.standard_normal(u_test.shape)
numeric = -(energy_forces(u_test + 1e-5 * direction, A0, H0)[0]
            - energy_forces(u_test - 1e-5 * direction, A0, H0)[0]) / 2e-5
analytic = (energy_forces(u_test, A0, H0)[1] * direction).sum()
assert abs(numeric - analytic) < 1e-6 * max(1, abs(analytic))

# ---- reference sheet: all rules hold and the branch is quadratic
sep0, phi0 = separations(A0, H0), hessian(A0, H0)
for rule in (exchange, point_group, translation, rotation, huang):
    assert abs(rule(phi0, sep0)).max() < 1e-9, rule.__name__
tau0, rigidity0 = tension_rigidity(phi0, sep0, A0)
assert abs(tau0) < 1e-5 and rigidity0 > 0
reciprocal = 2 * np.pi * np.linalg.inv(
    A0 * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])).T
lowest = min(np.linalg.eigvalsh(bloch_matrix(phi0, sep0, np.array(k) @ reciprocal))[0]
             for k in np.ndindex(12, 12) if k != (0, 0)
             for k in [(k[0] / 12, k[1] / 12)])
assert lowest > 0
vector = flexural(phi0, sep0, [0.01, 0])[1]
shear = (vector[3] - vector[0]) / (1j * 0.01 * (vector[2] + vector[5]) / 2)
assert abs(shear + H0) < 1e-3
print(f"lattice constant {A0} A, height {H0} A, mass {MASS} u")
print(f"bond, angle stiffness {K_BOND}, {K_ANGLE} eV/A^2")
print(f"cell area {cell_area(A0):.4f} A^2")
print(f"reference tension {tau0:.1e} eV/A^2")
print(f"reference bending rigidity {rigidity0:.4f} eV")
print(f"sublattice shear/(i q w) {shear.real:.4f} A")

# ---- force-free but strained sheets: rotation rule holds, Huang rule fails
def relaxed_height(a):
    return brentq(lambda h: energy_forces(np.zeros((2 * N * N, 3)), a, h)[1][-1, 2],
                  0.4, 1.2, xtol=1e-14)


def relaxed_energy(a):
    return energy_forces(np.zeros((2 * N * N, 3)), a, relaxed_height(a))[0] / N**2


print("strained: a (A), height (A), dE/dA, phonon, Huang (eV/A^2)")
for a in (3.96, 4.04):
    h = relaxed_height(a)
    sep, phi = separations(a, h), hessian(a, h)
    assert abs(translation(phi, sep)).max() < 1e-9
    assert abs(rotation(phi, sep)).max() < 1e-9
    sigma = ((relaxed_energy(a + 1e-3) - relaxed_energy(a - 1e-3))
             / (cell_area(a + 1e-3) - cell_area(a - 1e-3)))
    tau = tension_rigidity(phi, sep, a)[0]
    defect = -huang(phi, sep)[2, 2, 0, 0] / (2 * cell_area(a))
    assert abs(sigma) > 1e-3
    assert abs(tau - sigma) < 1e-3 * abs(sigma)
    assert abs(defect - sigma) < 1e-3 * abs(sigma)
    print(f"  {a:.2f} {h:.4f} {sigma:.5f} {tau:.5f} {defect:.5f}")

# ---- sufficiency without point symmetry, and controls with one rule dropped
print("random force constants, largest |tau| (eV/A^2)")
for label, rules in (("all rules", [translation, rotation, huang]),
                     ("no Huang", [translation, rotation]),
                     ("no rotation", [translation, huang])):
    basis = null_space(constraint_matrix([exchange] + rules, sep0), rcond=1e-9)
    worst = 0.0
    for trial in range(5):
        change = basis @ (0.05 * rng.standard_normal(basis.shape[1]))
        phi = phi0 + change.reshape(P, 3, 3)
        worst = max([worst] + [abs(tension_rigidity(phi, sep0, A0, t)[0])
                               for t in (0.0, 0.7, 1.9)])
    assert worst < 1e-4 if label == "all rules" else worst > 1e-3
    print(f"  {label}: {worst:.1e}")

# ---- regression on noisy forces of displaced supercells
design, target = [], []
for snapshot in range(SNAPSHOTS):
    u = AMPLITUDE * rng.standard_normal((2 * N * N, 3))
    x = np.zeros((2, N * N, 3, P, 3, 3))
    for p in range(P):
        for alpha in range(3):
            x[first[p], :, alpha, p, alpha, :] = -u[partner[p]]
    design.append(x.reshape(6 * N * N, 9 * P))
    target.append(energy_forces(u, A0, H0)[1].ravel())
design, target = np.concatenate(design), np.concatenate(target)
noisy = target[:, None] + NOISE * rng.standard_normal((len(target), TRIALS))
print(f"displacement {AMPLITUDE} A, force noise {NOISE} eV/A (std)")
print(f"rms force {np.sqrt((target**2).mean()):.4f} eV/A")
print(f"{len(target)} force components, {9 * P} raw parameters, {TRIALS} trials")

symmetry = [exchange, point_group]
fits = {"S": symmetry, "S+T": symmetry + [translation],
        "S+T+R": symmetry + [translation, rotation],
        "S+T+H": symmetry + [translation, huang],
        "S+T+R+H": symmetry + [translation, rotation, huang]}
print("S symmetry, T translation, R rotation, H Huang")
sample, spurious = {}, {}
for label, rules in fits.items():
    matrix = constraint_matrix(rules, sep0)
    basis = null_space(matrix, rcond=1e-9)
    reduced = design @ basis
    assert np.linalg.matrix_rank(reduced) == basis.shape[1]
    solution = basis @ (np.linalg.pinv(reduced) @ noisy)
    residual = np.sqrt(((design @ solution - noisy)**2).mean())
    phis = solution.T.reshape(TRIALS, P, 3, 3)
    sample[label] = phis[0]
    gap = np.sqrt(np.mean([flexural(f, sep0, [0, 0])[0]**2 for f in phis]))
    print(f"{label}: {basis.shape[1]} parameters, residual {residual:.6f} eV/A")
    print(f"  rms gap eigenvalue {gap:.1e} eV/A^2")
    if label == "S":
        assert gap > 1e-5
        continue
    assert gap < 1e-10
    tau, rigidity = np.array([tension_rigidity(f, sep0, A0) for f in phis]).T
    spurious[label] = np.sqrt((tau**2).mean())
    print(f"  rms tau {spurious[label]:.2e} eV/A^2", end="")
    if label != "S+T+R+H":
        print(f", negative in {100 * (tau < 0).mean():.1f} %")
        assert spurious[label] > 1e-4
    else:
        print(f", D {rigidity.mean():.4f} +- {rigidity.std():.4f} eV")
        assert abs(tau).max() < 1e-5
        # the same minimum from Lagrange multipliers
        rows = orth(matrix.T, rcond=1e-9).T
        k = len(rows)
        system = np.block([[design.T @ design, rows.T], [rows, np.zeros((k, k))]])
        right = np.concatenate([design.T @ noisy[:, 0], np.zeros(k)])
        multiplier = np.linalg.lstsq(system, right, rcond=None)[0][:9 * P]
        difference = abs(multiplier - solution[:, 0]).max()
        assert difference < 1e-7
        print(f"  null space vs multipliers {difference:.1e} eV/A^2")

# ---- branch of one noise realization; a negative value marks an imaginary one
print("q (1/A): flexural THz of reference, S+T, S+T+R, S+T+R+H")
for q in (0.01, 0.02, 0.05, 0.10, 0.20, 0.40):
    values = [terahertz(flexural(f, sep0, [q, 0])[0]) for f in
              (phi0, sample["S+T"], sample["S+T+R"], sample["S+T+R+H"])]
    print(f"  {q:.2f}: " + " ".join(f"{v:.5f}" for v in values))
print("exponent of |omega| between q = 0.01 and 0.02 1/A")
for label, phi in (("reference", phi0), ("S+T", sample["S+T"]),
                   ("S+T+R", sample["S+T+R"]), ("S+T+R+H", sample["S+T+R+H"])):
    low, high = [abs(flexural(phi, sep0, [q, 0])[0]) for q in (0.01, 0.02)]
    exponent = 0.5 * np.log2(high / low)
    if label in ("reference", "S+T+R+H"):
        assert abs(exponent - 2) < 0.02
    print(f"  {label}: {exponent:.4f}")
print("no test failed")
```

Running it gives:

```
lattice constant 4.0 A, height 0.8 A, mass 100.0 u
bond, angle stiffness 8.0, 1.0 eV/A^2
cell area 13.8564 A^2
reference tension 8.1e-08 eV/A^2
reference bending rigidity 1.1124 eV
sublattice shear/(i q w) -0.7999 A
strained: a (A), height (A), dE/dA, phonon, Huang (eV/A^2)
  3.96 0.8164 -0.04616 -0.04616 -0.04616
  4.04 0.7831 0.04663 0.04663 0.04663
random force constants, largest |tau| (eV/A^2)
  all rules: 8.1e-08
  no Huang: 4.2e-02
  no rotation: 4.1e+00
displacement 0.02 A, force noise 0.002 eV/A (std)
rms force 0.3092 eV/A
576 force components, 180 raw parameters, 200 trials
S symmetry, T translation, R rotation, H Huang
S: 12 parameters, residual 0.010406 eV/A
  rms gap eigenvalue 1.0e-01 eV/A^2
S+T: 10 parameters, residual 0.010413 eV/A
  rms gap eigenvalue 1.1e-14 eV/A^2
  rms tau 9.32e-03 eV/A^2, negative in 14.0 %
S+T+R: 9 parameters, residual 0.010420 eV/A
  rms gap eigenvalue 1.4e-14 eV/A^2
  rms tau 2.30e-02 eV/A^2, negative in 0.0 %
S+T+H: 8 parameters, residual 0.010423 eV/A
  rms gap eigenvalue 2.7e-14 eV/A^2
  rms tau 1.51e-02 eV/A^2, negative in 100.0 %
S+T+R+H: 7 parameters, residual 0.010431 eV/A
  rms gap eigenvalue 1.1e-14 eV/A^2
  rms tau 8.13e-08 eV/A^2, D 1.1017 +- 0.0018 eV
  null space vs multipliers 5.0e-14 eV/A^2
q (1/A): flexural THz of reference, S+T, S+T+R, S+T+R+H
  0.01: 0.00043 0.00627 0.00758 0.00043
  0.02: 0.00174 0.01263 0.01523 0.00173
  0.05: 0.01083 0.03304 0.03926 0.01077
  0.10: 0.04303 0.07550 0.08639 0.04277
  0.20: 0.16757 0.20668 0.22187 0.16653
  0.40: 0.60628 0.64397 0.65862 0.60200
exponent of |omega| between q = 0.01 and 0.02 1/A
  reference: 1.9996
  S+T: 1.0100
  S+T+R: 1.0066
  S+T+R+H: 1.9996
no test failed
```
